**Random, block and temperature tests of a force-fitted potential**

The program tests how far a random frame split understates the force error of a flexible potential when the frames are correlated. The reference is a chain of eight atoms with Morse bonds under Langevin dynamics; $C(t)$ is the normalized force autocorrelation, $\gamma$ the friction rate and $\ell$ the kernel length. It asserts that the scores of a position-blind time interpolator agree with the formula built from the harmonic $C(t)$, and that the kernel force is the negative gradient of its energy. It also asserts that, at 10 fs spacing, the independent error exceeds three times the random-split error and the block error exceeds twice that error. In the output these ratios are about 100 and 54 for $\ell=0.6$ Å. With the number of frames fixed and the spacing raised to 640 fs, the independent-to-random ratio falls to 1.2. Further assertions cover the virial theorem, leakage at the block boundary, the larger relative error at 900 K and the smaller independent error of a pair polynomial.

## Verification by program

```python
"""
Result under test: a random frame split of a correlated trajectory understates
the force error of a flexible potential on independent frames; the optimism
disappears when the frame spacing exceeds the correlation time.
Reference system: 8 atoms in a row between two fixed atoms, Morse bonds
V(u) = D (1 - exp(-a u))^2, u = bond extension, classical Langevin dynamics.
Units: eV, angstrom (A), fs, K; masses in u. x = displacements from even sites.
C(t) = normalized force autocorrelation; gamma = friction rate.
Flexible model: Gaussian-kernel regression of a potential energy on forces.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import cho_factor, cho_solve
from scipy.spatial.distance import cdist

rng = np.random.default_rng(12345)
n_atoms = 8
depth, range_par, mass_u, gamma = 0.5, 1.5, 50.0, 0.01
dt, save_every, n_saved, n_burn = 5.0, 2, 12800, 2000
frame_fs = dt * save_every
kB = const.k / const.e
mass = mass_u * const.atomic_mass / const.e * 1e10   # eV fs^2 / A^2
n_frames, n_train, train_fraction = 200, 160, 0.8
T_low, T_fit, T_hot = 3.0, 300.0, 900.0


def bond_extensions(x):
    return np.diff(x, axis=-1, prepend=0.0, append=0.0)


def reference_force(x):
    decay = np.exp(-range_par * bond_extensions(x))
    slope = 2 * depth * range_par * decay * (1 - decay)
    return slope[..., 1:] - slope[..., :-1]


def rms(values):
    return float(np.sqrt(np.mean(np.square(values))))


# ---- Langevin dynamics of all replicas at once ----
# replicas 0-7: fitting, 8-11: independent tests, 12-15: hot, 16-23: near-harmonic
temperature = np.array([T_fit] * 12 + [T_hot] * 4 + [T_low] * 8)[:, None]
v_thermal = np.sqrt(kB * temperature / mass)
x = np.zeros((24, n_atoms))
v = v_thermal * rng.standard_normal(x.shape)
keep = np.exp(-gamma * dt)
kick = np.sqrt(1 - keep**2) * v_thermal
half_kick = 0.5 * dt / mass
trajectory = np.empty((n_saved, 24, n_atoms))
force = reference_force(x)
for step in range(-n_burn, n_saved * save_every):
    v = v + half_kick * force
    x = x + 0.5 * dt * v
    v = keep * v + kick * rng.standard_normal(x.shape)
    x = x + 0.5 * dt * v
    force = reference_force(x)
    v = v + half_kick * force
    if step >= 0 and step % save_every == 0:
        trajectory[step // save_every] = x

# virial theorem: -<x . F> = (number of coordinates) kB T
virial = {}
for T, group in ((T_fit, slice(0, 12)), (T_hot, slice(12, 16))):
    xs = trajectory[:, group]
    virial[T] = -np.mean(xs * reference_force(xs)) / (kB * T)
    assert abs(virial[T] - 1) < 0.05   # sampling noise and finite time step

# ---- a clerk who interpolates forces in time and knows no positions ----
stiffness = 2 * depth * range_par**2
mode = np.arange(1, n_atoms + 1)
omega = 2 * np.sqrt(stiffness / mass) * np.sin(mode * np.pi / (2 * (n_atoms + 1)))
omega_damped = np.sqrt(omega**2 - gamma**2 / 4)


def harmonic_correlation(t):
    t = np.asarray(t, float)[..., None]
    c = np.exp(-gamma * t / 2) * (np.cos(omega_damped * t)
        + gamma / (2 * omega_damped) * np.sin(omega_damped * t))
    return np.sum(omega**2 * c, axis=-1) / np.sum(omega**2)


def clerk_theory(spacing):
    lag = np.arange(1, 26)
    prob = train_fraction * (1 - train_fraction)**(lag - 1)
    p, q = np.meshgrid(lag, lag, indexing="ij")
    a, b = q / (p + q), p / (p + q)
    C = harmonic_correlation
    err2 = (1 + a**2 + b**2 - 2 * a * C(p * spacing) - 2 * b * C(q * spacing)
            + 2 * a * b * C((p + q) * spacing))
    return float(np.sqrt(prob @ err2 @ prob))


cold_force = reference_force(trajectory[:, 16:])


def clerk_measured(stride):
    series = cold_force[::stride]
    times = np.arange(len(series))
    errors = []
    for r in range(series.shape[1]):
        stored = rng.random(len(series)) < train_fraction
        stored[[0, -1]] = True
        for i in range(n_atoms):
            guess = np.interp(times[~stored], times[stored], series[stored, r, i])
            errors.append(guess - series[~stored, r, i])
    return rms(np.concatenate(errors)) / rms(series)


strides = (1, 4, 16, 64)
clerk = {s: (clerk_measured(s), clerk_theory(s * frame_fs)) for s in strides}
for measured, predicted in clerk.values():
    assert abs(measured / predicted - 1) < 0.07   # finite number of test frames
long_lag = 200
hold_long = rms(cold_force[long_lag:] - cold_force[:-long_lag]) / rms(cold_force)
assert abs(hold_long - np.sqrt(2)) < 0.04
hold_short = rms(cold_force[1:] - cold_force[:-1]) / rms(cold_force)
hold_short_theory = float(np.sqrt(2 * (1 - harmonic_correlation(frame_fs))))
assert abs(hold_short / hold_short_theory - 1) < 0.04


# ---- flexible conservative potential ----
class KernelPotential:
    def __init__(self, frames, forces, length):
        self.frames, self.length = frames, length
        n, d = frames.shape
        r = frames[:, None] - frames[None]
        k = np.exp(-np.sum(r**2, axis=-1) / (2 * length**2))
        blocks = -r[..., :, None] * r[..., None, :] / length**4
        blocks += np.eye(d) / length**2
        blocks *= k[..., None, None]
        K = blocks.transpose(0, 2, 1, 3).reshape(n * d, n * d)
        K[np.diag_indices(n * d)] += 1e-8 / length**2
        self.weights = cho_solve(cho_factor(K), forces.ravel()).reshape(n, d)

    def parts(self, points):
        r = points[:, None] - self.frames[None]
        k = np.exp(-np.sum(r**2, axis=-1) / (2 * self.length**2))
        return r, k, np.einsum("pnd,nd->pn", r, self.weights)

    def energy(self, points):
        _, k, projection = self.parts(points)
        return -np.sum(k * projection, axis=1) / self.length**2

    def force(self, points):
        r, k, projection = self.parts(points)
        return (k @ self.weights / self.length**2
                - np.einsum("pn,pnd->pd", k * projection, r) / self.length**4)


def pair_columns(points):
    u = bond_extensions(points)
    return np.stack([np.diff(u**k, axis=-1).ravel() for k in range(1, 5)], axis=1)


warm_test = trajectory[::128, 8:12].reshape(-1, n_atoms)
hot_test = trajectory[::128, 12:16].reshape(-1, n_atoms)
splits = [rng.permutation(n_frames) for _ in range(8)]


def force_error(model, points):
    return model.force(points) - reference_force(points)


def random_split_study(stride, length):
    """Pooled rms errors (eV/A): training, random split, independent, hot."""
    pooled = [[], [], [], []]
    for r, order in enumerate(splits):
        frames = trajectory[:n_frames * stride:stride, r]
        train, test = frames[order[:n_train]], frames[order[n_train:]]
        model = KernelPotential(train, reference_force(train), length)
        for store, points in zip(pooled, (train, test, warm_test, hot_test)):
            store.append(force_error(model, points))
    return [rms(np.concatenate(store)) for store in pooled]


length_main = 0.6
scan = {s: random_split_study(s, length_main) for s in strides}
lengths = {0.3: random_split_study(1, 0.3), length_main: scan[1],
           1.2: random_split_study(1, 1.2)}

# block split, distances and the restricted pair form, all at the short spacing
block, pair_random, pair_warm, pair_hot = [], [], [], []
near_random, near_warm = [], []
for r, order in enumerate(splits):
    frames = trajectory[:n_frames, r]
    model = KernelPotential(frames[:n_train], reference_force(frames[:n_train]),
                            length_main)
    block.append(force_error(model, frames[n_train:]))
    train, test = frames[order[:n_train]], frames[order[n_train:]]
    near_random.append(cdist(test, train).min(axis=1))
    near_warm.append(cdist(warm_test, train).min(axis=1))
    coef = np.linalg.lstsq(pair_columns(train), reference_force(train).ravel(),
                           rcond=None)[0]
    for store, points in ((pair_random, test), (pair_warm, warm_test),
                          (pair_hot, hot_test)):
        store.append(pair_columns(points) @ coef - reference_force(points).ravel())
block = np.array(block)
block_all, block_first, block_late = rms(block), rms(block[:, :3]), rms(block[:, 20:])
pair = [rms(np.concatenate(s)) for s in (pair_random, pair_warm, pair_hot)]
d_random, d_warm = np.mean(near_random), np.mean(near_warm)

# predicted force equals minus the numerical gradient of the predicted energy
point, h = warm_test[:1], 1e-4
shift = h * np.eye(n_atoms)
numeric = -(model.energy(point + shift) - model.energy(point - shift)) / (2 * h)
gradient_gap = np.max(np.abs(numeric - model.force(point)[0]))
assert gradient_gap < 1e-4

warm_x = trajectory[:, :12] - trajectory[:, :12].mean(axis=(0, 1))
position_corr = {s: float(np.mean(warm_x[s:] * warm_x[:-s]) / np.mean(warm_x**2))
                 for s in strides}
force_warm, force_hot = rms(reference_force(warm_test)), rms(reference_force(hot_test))

# ---- output ----
meV = 1000.0
print(f"Morse depth {depth} eV, range parameter {range_par} 1/A, mass {mass_u} u")
print(f"bond stiffness {stiffness:.3f} eV/A^2, friction {gamma} 1/fs, step {dt} fs")
print(f"amplitude decay time 2/gamma {2 / gamma:.0f} fs")
print(f"mode periods, undamped: {2*np.pi/omega[-1]:.0f} to {2*np.pi/omega[0]:.0f} fs")
print(f"virial ratio {virial[T_fit]:.3f} at {T_fit:.0f} K, "
      f"{virial[T_hot]:.3f} at {T_hot:.0f} K")
print(f"frames per fit {n_frames}, training {n_train}, trajectories {len(splits)}")
print(f"independent test frames {len(warm_test)} at each temperature")
print(f"clerk without positions, {T_low:.0f} K, error / rms force:")
for s in strides:
    print(f"  spacing {s*frame_fs:.0f} fs: measured {clerk[s][0]:.3f}, "
          f"formula {clerk[s][1]:.3f}")
print(f"held force, lag {frame_fs:.0f} fs: measured {hold_short:.3f}, "
      f"formula {hold_short_theory:.3f}")
print(f"held force, lag {long_lag*frame_fs:.0f} fs: measured {hold_long:.3f}, "
      f"limit {np.sqrt(2):.3f}")
print(f"rms force {force_warm*meV:.0f} meV/A at {T_fit:.0f} K, "
      f"{force_hot*meV:.0f} meV/A at {T_hot:.0f} K")
print(f"kernel potential, length {length_main} A, errors in meV/A:")
for s in strides:
    tr, ra, wa, ho = scan[s]
    print(f"  spacing {s*frame_fs:.0f} fs: position correlation {position_corr[s]:.3f}")
    print(f"    train {tr*meV:.3f}, random {ra*meV:.2f}, independent {wa*meV:.2f}, "
          f"hot {ho*meV:.1f}, independent/random {wa/ra:.2f}")
print(f"block split, spacing {frame_fs:.0f} fs: {block_all*meV:.2f} meV/A, "
      f"block/random {block_all/scan[1][1]:.2f}")
print(f"  first 3 block frames {block_first*meV:.2f}, "
      f"last 20 block frames {block_late*meV:.2f} meV/A")
print(f"relative errors, spacing {frame_fs:.0f} fs: random "
      f"{100*scan[1][1]/force_warm:.2f} %, independent "
      f"{100*scan[1][2]/force_warm:.2f} %, hot {100*scan[1][3]/force_hot:.1f} %")
print(f"mean distance to nearest training frame: random {d_random:.3f} A, "
      f"independent {d_warm:.3f} A")
print(f"kernel length check, spacing {frame_fs:.0f} fs, errors in meV/A:")
for ell, (tr, ra, wa, ho) in lengths.items():
    print(f"  length {ell} A: random {ra*meV:.2f}, independent {wa*meV:.2f}, "
          f"ratio {wa/ra:.2f}")
print(f"pair polynomial, errors in meV/A: random {pair[0]*meV:.3f}, "
      f"independent {pair[1]*meV:.3f}, hot {pair[2]*meV:.2f}")
print(f"largest force-gradient mismatch {gradient_gap:.1e} eV/A")

# ---- tests of the claims about splits ----
_, random_short, warm_short, hot_short = scan[1]
_, random_long, warm_long, _ = scan[64]
assert warm_short > 3 * random_short
assert block_all > 2 * random_short
assert block_first < block_late
assert hot_short / force_hot > 1.5 * warm_short / force_warm
assert d_random < 0.5 * d_warm
# a few frames with large errors dominate rms errors, hence the wide interval
assert 0.6 < warm_long / random_long < 1.6
assert warm_long < warm_short
assert all(wa > 2 * ra for _, ra, wa, _ in lengths.values())
assert pair[1] < warm_short / 3
print("tests ok")
```

It prints:

```
Morse depth 0.5 eV, range parameter 1.5 1/A, mass 50.0 u
bond stiffness 2.250 eV/A^2, friction 0.01 1/fs, step 5.0 fs
amplitude decay time 2/gamma 200 fs
mode periods, undamped: 153 to 868 fs
virial ratio 1.007 at 300 K, 1.000 at 900 K
frames per fit 200, training 160, trajectories 8
independent test frames 400 at each temperature
clerk without positions, 3 K, error / rms force:
  spacing 10 fs: measured 0.140, formula 0.139
  spacing 40 fs: measured 1.025, formula 1.005
  spacing 160 fs: measured 1.065, formula 1.069
  spacing 640 fs: measured 1.226, formula 1.226
held force, lag 10 fs: measured 0.346, formula 0.346
held force, lag 2000 fs: measured 1.416, limit 1.414
rms force 356 meV/A at 300 K, 678 meV/A at 900 K
kernel potential, length 0.6 A, errors in meV/A:
  spacing 10 fs: position correlation 0.988
    train 0.035, random 0.72, independent 72.84, hot 246.8, independent/random 100.56
  spacing 40 fs: position correlation 0.840
    train 0.007, random 13.41, independent 28.39, hot 159.8, independent/random 2.12
  spacing 160 fs: position correlation 0.366
    train 0.007, random 13.05, independent 23.06, hot 149.2, independent/random 1.77
  spacing 640 fs: position correlation -0.009
    train 0.007, random 17.05, independent 20.13, hot 143.7, independent/random 1.18
block split, spacing 10 fs: 39.07 meV/A, block/random 53.93
  first 3 block frames 3.30, last 20 block frames 49.65 meV/A
relative errors, spacing 10 fs: random 0.20 %, independent 20.44 %, hot 36.4 %
mean distance to nearest training frame: random 0.057 A, independent 0.218 A
kernel length check, spacing 10 fs, errors in meV/A:
  length 0.3 A: random 2.81, independent 115.65, ratio 41.12
  length 0.6 A: random 0.72, independent 72.84, ratio 100.56
  length 1.2 A: random 0.75, independent 37.67, ratio 50.49
pair polynomial, errors in meV/A: random 0.237, independent 0.752, hot 39.72
largest force-gradient mismatch 3.9e-08 eV/A
tests ok
```
